# Surfactant rinses: when the Gibbs prefactor is 2RT or RT: test program

```python
"""
Result under test: for a dissociated 1:1 surfactant Na+ S-, the prefactor n in
    d(tension) = -n R T Gamma_S d ln c
is 2 without salt, and 1 + x Gamma_Na/Gamma_S with NaCl FIXED at c_s, where
x = c/(c+c_s), so n -> 1 in excess salt. If salt is diluted together with the
surfactant, n = 2 Gamma_Na/Gamma_S instead.
Tension is found mechanically (site pressure and Maxwell stress); the surface
excesses Gamma are found separately by counting ions.
Symbols: c, c_s bulk concentrations (mol/m3 = mM); Y = -F psi0/(R T) > 0;
K adsorption constant, K_b counterion binding constant (m3/mol);
phi = bulk volume fraction of ions (zero for point ions).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_bvp, simpson
from scipy.optimize import brentq

R, NA = const.R, const.N_A
F = const.e * NA
T = 298.15
RT = R * T
EPS_REL = 78.4
EPS = EPS_REL * const.epsilon_0
TENSION_WATER = 0.072       # N/m, rough
SITES = 4.5e-6              # mol/m2, rough
K_ADS = 150.0               # m3/mol, rough
K_BIND = 8.0e-4             # m3/mol, rough
NODES, WEIGHTS = np.polynomial.legendre.leggauss(200)


def kappa(ionic):
    return np.sqrt(2 * F**2 * ionic / (EPS * RT))


def gradient(y, ionic, phi):
    """|dy/dz| from the first integral of Poisson-Boltzmann."""
    cosh_minus_one = 2 * np.sinh(y / 2)**2
    if phi == 0:
        return kappa(ionic) * np.sqrt(2 * cosh_minus_one)
    return kappa(ionic) * np.sqrt(2 * np.log1p(phi * cosh_minus_one) / phi)


def diffuse_integrals(Y, ionic, phi):
    """Relative counterion and co-ion excess lengths, and integral of y'^2."""
    y = 0.5 * Y * (NODES + 1)
    w = 0.5 * Y * WEIGHTS
    g = gradient(y, ionic, phi)
    cm1 = 2 * np.sinh(y / 2)**2
    crowd = 1 + phi * cm1
    counter = np.sum(w * (np.expm1(y) - phi * cm1) / crowd / g)
    coion = np.sum(w * (np.expm1(-y) - phi * cm1) / crowd / g)
    return counter, coion, np.sum(w * g)


def interface(c, c_s, k_bind=K_BIND, ion_size=0.0):
    ionic = c + c_s
    phi = 2 * ionic * NA * ion_size**3
    act_s, act_na = c / (1 - phi), ionic / (1 - phi)
    z_bound = K_ADS * k_bind * act_s * act_na

    def charge_mismatch(Y):
        z_free = K_ADS * act_s * np.exp(-Y)
        adsorbed = F * SITES * z_free / (1 + z_free + z_bound)
        return adsorbed - EPS * RT / F * gradient(Y, ionic, phi)

    Y = brentq(charge_mismatch, 1e-9, 25, xtol=1e-13, rtol=1e-14)
    z_free = K_ADS * act_s * np.exp(-Y)
    total = 1 + z_free + z_bound
    counter, coion, stress = diffuse_integrals(Y, ionic, phi)
    crowd = 1 + phi * 2 * np.sinh(Y / 2)**2
    return dict(
        Y=Y, phi=phi, counter=counter, coion=coion,
        S=SITES * (z_free + z_bound) / total + c * coion,
        Na=SITES * z_bound / total + ionic * counter,
        Cl=c_s * coion,
        bound=SITES * z_bound / total,
        contact=ionic * np.exp(Y) / crowd,
        tension=TENSION_WATER - RT * SITES * np.log(total)
        - EPS * (RT / F)**2 * stress)


def slope(c, c_s, salt_follows=False, **model):
    """d(tension)/d ln c by central difference."""
    h = 1e-3
    up, down = np.exp(h), np.exp(-h)
    s_up, s_down = (up, down) if salt_follows else (1.0, 1.0)
    return (interface(c * up, c_s * s_up, **model)['tension']
            - interface(c * down, c_s * s_down, **model)['tension']) / (2 * h)


def prefactor(c, c_s, salt_follows=False, **model):
    return (-slope(c, c_s, salt_follows, **model)
            / (RT * interface(c, c_s, **model)['S']))


# The first integral against a direct solution of the second-order equation.
ION_SIZE = 0.7e-9           # m, rough hydrated size
for c, c_s, size in [(4.0, 0.0, 0.0), (0.5, 100.0, 0.0), (4.0, 0.0, ION_SIZE)]:
    st = interface(c, c_s, ion_size=size)
    Y, phi, k = st['Y'], st['phi'], kappa(c + c_s)
    mesh = 20 * np.linspace(0, 1, 500)**3
    guess = 4 * np.arctanh(np.tanh(Y / 4) * np.exp(-mesh))
    sol = solve_bvp(
        lambda x, u: np.vstack([u[1], np.sinh(u[0])
                                / (1 + phi * (np.cosh(u[0]) - 1))]),
        lambda a, b: np.array([a[0] - Y, b[1] + b[0]]),
        mesh, np.vstack([guess, -2 * np.sinh(guess / 2)]),
        tol=1e-7, max_nodes=50000)
    assert sol.success
    x = 20 * np.linspace(0, 1, 20001)**3
    y, dy = sol.sol(x)
    crowd = 1 + phi * (np.cosh(y) - 1)
    direct = [simpson(np.exp(y) / crowd - 1, x=x) / k,
              simpson(np.exp(-y) / crowd - 1, x=x) / k,
              simpson(dy**2, x=x) * k]
    assert np.allclose(direct, diffuse_integrals(Y, c + c_s, phi), rtol=2e-5,
                       atol=0)

# Neutrality, prefactors and bounds, with and without counterion binding.
for k_bind in (0.0, K_BIND):
    for c in (0.1, 1.0, 4.0):
        assert abs(prefactor(c, 0.0, k_bind=k_bind) - 2) < 2e-5
        for c_s in (0.1, 3.0, 100.0):
            st = interface(c, c_s, k_bind=k_bind)
            frac, ratio = c / (c + c_s), st['Na'] / st['S']
            assert abs(st['Na'] - st['S'] - st['Cl']) < 1e-8 * st['S']
            assert np.isclose(-st['coion'] / st['counter'],
                              np.exp(-st['Y'] / 2), rtol=1e-8)
            n_fixed = prefactor(c, c_s, k_bind=k_bind)
            n_dilute = prefactor(c, c_s, True, k_bind=k_bind)
            assert abs(n_fixed - 1 - frac * ratio) < 2e-5
            assert abs(n_dilute - 2 * ratio) < 2e-5
            assert 1 + frac / (2 - frac) - 2e-5 < n_fixed < 1 + frac + 2e-5
            assert 1 < n_dilute < 2 + 2e-5
    assert abs(prefactor(0.01, 100.0, k_bind=k_bind) - 1) < 2e-4

# Crowded ions: the factor 2 survives in terms of the chemical potential.
for c in (1.0, 4.0):
    st = interface(c, 0.0, ion_size=ION_SIZE)
    n_crowded = prefactor(c, 0.0, ion_size=ION_SIZE)
    assert abs(n_crowded * (1 - st['phi']) - 2) < 2e-5


def ln_activity_coefficient(ionic, closest=0.4e-9):
    bjerrum = const.e**2 / (4 * np.pi * EPS * const.k * T)
    k = kappa(ionic)
    return -0.5 * bjerrum * k / (1 + k * closest)


def activity_shift(c, c_s, salt_follows=False):
    """Change of n per d ln c from non-ideal bulk ions, at given excesses."""
    h = 1e-4
    s = h if salt_follows else 0.0
    d = (ln_activity_coefficient(c * np.exp(h) + c_s * np.exp(s))
         - ln_activity_coefficient(c * np.exp(-h) + c_s * np.exp(-s))) / (2*h)
    st = interface(c, c_s)
    return d * (st['S'] + st['Na'] + st['Cl']) / st['S']


def area(gamma):
    return 1e18 / (NA * gamma)


print(f"Temperature {T:.2f} K; RT = {RT:.1f} J/mol")
print(f"Relative permittivity {EPS_REL:.1f} (rough)")
print(f"Water tension {TENSION_WATER*1e3:.1f} mN/m (rough)")
print(f"Site capacity {SITES*1e6:.2f} umol/m2 (rough)")
print(f"K = {K_ADS:.0f} m3/mol; K_b = {K_BIND:.1e} m3/mol (rough)")
for name, c, c_s in [("NO SALT", 4.0, 0.0), ("SALT", 0.5, 100.0)]:
    st = interface(c, c_s)
    sl = slope(c, c_s)
    n = prefactor(c, c_s)
    print(f"{name}: c = {c:.1f} mM, c_s = {c_s:.0f} mM")
    print(f"  tension {st['tension']*1e3:.2f} mN/m")
    print(f"  surface potential {-st['Y']*RT/F*1e3:.1f} mV; Y = {st['Y']:.3f}")
    print(f"  Gamma_S  {st['S']*1e6:.4f} umol/m2")
    print(f"  Gamma_Na {st['Na']*1e6:.4f} umol/m2")
    print(f"    of which bound {st['bound']*1e6:.4f} umol/m2")
    print(f"  Gamma_Cl {st['Cl']*1e6:.4f} umol/m2")
    print(f"  slope d tension/d ln c {sl*1e3:.3f} mN/m")
    print(f"  prefactor n = {n:.4f}")
    print(f"  true area per surfactant {area(st['S']):.3f} nm2")
    for m in (1, 2):
        g = -sl / (m * RT)
        print(f"  read with {m}RT: {g*1e6:.3f} umol/m2, {area(g):.3f} nm2")
    print(f"  activity shift of n {activity_shift(c, c_s):+.4f}")
    print(f"  Na+ contact concentration {st['contact']/1e3:.2f} mol/L")
assert -slope(4.0, 0.0) / RT > SITES

print("c = 0.5 mM, fixed salt: c_s/c, n, rule 1+x")
for ratio in (0, 0.01, 0.1, 1, 10, 100, 200):
    n = prefactor(0.5, 0.5 * ratio)
    print(f"  {ratio:6.2f}  {n:.4f}  {1 + 1/(1+ratio):.4f}")

start = interface(0.5, 100.0)
pure = interface(0.25, 50.0)['tension']
brine = interface(0.25, 100.0)['tension']
assert pure > brine > start['tension']
n_rinse = prefactor(0.5, 100.0, True)
print(f"Pure-water dilution of SALT bath: n = {n_rinse:.4f}")
print(f"  activity shift of n {activity_shift(0.5, 100.0, True):+.4f}")
print(f"Twofold dilution, pure water: {pure*1e3:.2f} mN/m")
print(f"Twofold dilution, 100 mM brine: {brine*1e3:.2f} mN/m")

SALT_RISE = 1.6e-6          # N/m per mol/m3, rough rise of water tension
rise_shift = -SALT_RISE * 100.0 / (RT * start['S'])
print(f"Salt raises water tension {SALT_RISE*1e6:.1f} mN/m per mol/L (rough)")
print(f"  shift of n on pure-water dilution {rise_shift:+.4f}")
crowded = interface(4.0, 0.0, ion_size=ION_SIZE)
change = crowded['tension'] - interface(4.0, 0.0)['tension']
print(f"Ion size {ION_SIZE*1e9:.1f} nm (rough), NO SALT:")
print(f"  tension change {change*1e3:+.2f} mN/m")
print(f"  n = {prefactor(4.0, 0.0, ion_size=ION_SIZE):.4f}")
print("OK")
```

It prints:

```
Temperature 298.15 K; RT = 2479.0 J/mol
Relative permittivity 78.4 (rough)
Water tension 72.0 mN/m (rough)
Site capacity 4.50 umol/m2 (rough)
K = 150 m3/mol; K_b = 8.0e-04 m3/mol (rough)
NO SALT: c = 4.0 mM, c_s = 0 mM
  tension 52.50 mN/m
  surface potential -168.4 mV; Y = 6.555
  Gamma_S  3.2705 umol/m2
  Gamma_Na 3.2705 umol/m2
    of which bound 2.2895 umol/m2
  Gamma_Cl -0.0000 umol/m2
  slope d tension/d ln c -16.215 mN/m
  prefactor n = 2.0000
  true area per surfactant 0.508 nm2
  read with 1RT: 6.541 umol/m2, 0.254 nm2
  read with 2RT: 3.271 umol/m2, 0.508 nm2
  activity shift of n -0.0634
  Na+ contact concentration 2.81 mol/L
SALT: c = 0.5 mM, c_s = 100 mM
  tension 43.38 mN/m
  surface potential -90.3 mV; Y = 3.515
  Gamma_S  4.0133 umol/m2
  Gamma_Na 3.8546 umol/m2
    of which bound 2.9299 umol/m2
  Gamma_Cl -0.1587 umol/m2
  slope d tension/d ln c -9.996 mN/m
  prefactor n = 1.0048
  true area per surfactant 0.414 nm2
  read with 1RT: 4.032 umol/m2, 0.412 nm2
  read with 2RT: 2.016 umol/m2, 0.824 nm2
  activity shift of n -0.0009
  Na+ contact concentration 3.38 mol/L
c = 0.5 mM, fixed salt: c_s/c, n, rule 1+x
    0.00  2.0000  2.0000
    0.01  1.9898  1.9901
    0.10  1.9069  1.9091
    1.00  1.4933  1.5000
   10.00  1.0888  1.0909
  100.00  1.0096  1.0099
  200.00  1.0048  1.0050
Pure-water dilution of SALT bath: n = 1.9209
  activity shift of n -0.1783
Twofold dilution, pure water: 55.31 mN/m
Twofold dilution, 100 mM brine: 50.00 mN/m
Salt raises water tension 1.6 mN/m per mol/L (rough)
  shift of n on pure-water dilution -0.0161
Ion size 0.7 nm (rough), NO SALT:
  tension change +0.20 mN/m
  n = 2.0033
OK
```
